Working notes: classical sums and densities of states for s oscillators and r free rotational degrees of freedom, with a model of SF6 between 1 and 3 eV

1. Premises and conventions

I take a molecule whose internal energy is a sum of independent parts: s harmonic oscillators with frequencies ν_i, and rigid free rotors with r rotational degrees of freedom in total. The moments of inertia are constants, so rotation and vibration do not couple. The motion is classical. Translation of the centre of mass is left out.

Energy is measured from the minimum of the potential with the molecule at rest, so H ≥ 0. A phase-space volume is turned into a number of states by dividing by h for each pair of coordinate and momentum. For a rotor I also divide by the symmetry number σ, which counts the proper rotations that exchange equal nuclei and reproduce the same configuration. Nuclear-spin and electronic factors are set to 1.

With dΓ for this scaled volume element and β = 1/(kT), I define

N(E) = ∫ dΓ over the region H ≤ E (sum of states, a pure number),
ρ(E) = dN/dE (density of states, per energy),
Q(β) = ∫ dΓ exp(−βH) (partition function).

The plan is to compute Q, where independent parts multiply, and then to recover N and ρ from it.

2. How Q and N are linked

For every phase point, exp(−βH) = β ∫ exp(−βE) dE, with E running from H to ∞. I insert this in Q and exchange the order of integration. Tonelli's theorem permits the exchange because the integrand is nonnegative. At fixed E, the phase integral covers the points with H ≤ E, which is N(E). Hence

Q(β) = β ∫₀^∞ exp(−βE) N(E) dE.   (1)

So Q/β is the Laplace transform of N.

3. The oscillator factor

For one oscillator H = P²/(2m) + mω²x²/2, with ω = 2πν. The two Gaussian integrals are

∫ exp(−βP²/(2m)) dP = √(2πm/β),
∫ exp(−βmω²x²/2) dx = √(2π/(βmω²)).

Their product is 2π/(βω). Dividing by h gives

q_osc = 2π/(hβω) = 1/(βhν) = kT/(hν).   (2)

The mass has cancelled. An oscillator contributes one power of kT because it has two quadratic terms, each worth a half power.

4. The rotor factors

I write B = ħ²/(2I) for a rotational constant expressed as an energy.

One degree of freedom. Here H = J²/(2I), and the angle runs from 0 to 2π. Then

q₁ = (2π/(σh)) √(2πI/β) = (1/σ) √(π/(βB)),   (3)

where I used 2π/h = 1/ħ and 2I/ħ² = 1/B.

Two degrees of freedom (linear rotor). Here H = [p_θ² + p_φ²/sin²θ]/(2I). The momentum integrals give (2πI/β) sin θ, and the angles then give 4π. Therefore

q₂ = 8π²I/(σh²β) = 1/(σβB).   (4)

Three degrees of freedom (nonlinear rigid body). The kinetic energy is simple in the body-axis angular momenta, H = Σ J_a²/(2I_a), but the phase-space volume element is written in Euler angles θ, φ, χ and their conjugate momenta. I therefore need the Jacobian. The body components of the angular velocity are

ω_a = θ̇ sin χ − φ̇ sin θ cos χ,
ω_b = θ̇ cos χ + φ̇ sin θ sin χ,
ω_c = φ̇ cos θ + χ̇.

Call the coefficient matrix A, so that ω = A q̇ with q = (θ, φ, χ). The conjugate momenta are p_k = ∂H/∂q̇_k, with H written as the kinetic energy in the velocities. The chain rule gives p_k = Σ_a J_a A_ak, so p = AᵀJ. The determinant is

det A = sin θ sin²χ + sin θ cos²χ = sin θ,

which is nonnegative for 0 ≤ θ ≤ π. Hence dp_θ dp_φ dp_χ = sin θ dJ_a dJ_b dJ_c. The angles integrate to 2 · 2π · 2π = 8π², and the three momenta give Gaussians:

q₃ = (8π²/(σh³)) Π_a √(2πI_a/β).

With 2I_a = ħ²/B_a and h³ = 8π³ħ³, the numerical factor becomes 8π² · π^(3/2)/(8π³) = √π. So

q₃ = (√π/σ) β^(−3/2) (B_a B_b B_c)^(−1/2).   (5)

In (3) to (5) a rotor with d degrees of freedom contributes β^(−d/2).

5. The combined partition function

The energy is additive and the volume element is a product, so Q is the product of its factors:

Q = C β^(−p) = C (kT)^p, with p = s + r/2.   (6)

The constant is C = C_rot Π_i 1/(hν_i), where C_rot collects the temperature-independent factors of (3) to (5). If there are no rotors, C_rot = 1. C has the dimension energy^(−p). I assume at least one oscillator or rotor, so p > 0.

6. Inversion

From (1) and (6), the Laplace transform of N is C β^(−p−1). The substitution z = βE in Euler's integral gives

∫₀^∞ exp(−βE) E^p dE = Γ(p+1) β^(−p−1).

Thus C E^p/Γ(p+1) has the same transform as N. By Lerch's theorem, two functions with the same Laplace transform agree for almost every E. N is nondecreasing and the power is continuous. If they differed at some E > 0, monotonicity would force them to differ on a whole interval next to that point. They therefore agree at every E > 0:

N(E) = C E^p/Γ(p+1).   (7)

Differentiating, with Γ(p+1) = pΓ(p), gives

ρ(E) = C E^(p−1)/Γ(p) = p N(E)/E.   (8)

Two special cases follow.

Oscillators alone (r = 0, p = s): N = E^s/(s! Π hν_i) and ρ = E^(s−1)/((s−1)! Π hν_i).

A spherical top alone (B_a = B_b = B_c = B, p = 3/2): since Γ(5/2) = 3√π/4, N = (4/(3σ)) (E/B)^(3/2).

7. Combining independent subsystems

Now I split the molecule into parts 1 and 2, with constants C₁, p₁ and C₂, p₂, both exponents positive. The condition H₁ + H₂ ≤ E says that, for a given phase point of part 2, part 1 may hold at most E − H₂. Integrating over part 1 first gives N₁(E − H₂). The phase volume of part 2 with energy between x and x + dx is ρ₂(x) dx. Hence

N(E) = ∫₀^E N₁(E − x) ρ₂(x) dx.   (9)

I check this against (7). With x = Eu, the integral becomes

C₁C₂ E^(p₁+p₂)/(Γ(p₁+1)Γ(p₂)) · ∫₀¹ (1−u)^p₁ u^(p₂−1) du.

The Beta integral equals Γ(p₁+1)Γ(p₂)/Γ(p₁+p₂+1), so

N(E) = C₁C₂ E^(p₁+p₂)/Γ(p₁+p₂+1).

This is (7) with C = C₁C₂ and p = p₁ + p₂, as (6) requires. The same Beta integral with p₁ replaced by p₁ − 1 gives ρ(E) = ∫₀^E ρ₁(E − x) ρ₂(x) dx.

One factor in (9) must be a density. Convolving N₁ with N₂ would have the transform (Q₁/β)(Q₂/β) = Q/β², which belongs to the integral of N from 0 to E and has one power of energy too many.

The density convolution also gives the energy sharing. At fixed total energy E, with equal weight for equal phase volume on the energy shell, part 2 holds energy x with probability density ρ₁(E − x)ρ₂(x)/ρ(E). Its mean is a ratio of Beta integrals:

⟨x⟩ = E p₂/(p₁ + p₂).   (10)

8. What this gives for a unimolecular rate

I take the RRKM expression k(E) = N‡(E − E₀)/(hρ(E)) for one reaction path. Its premises are a microcanonical reactant population and no recrossing of the dividing surface. E₀ is the height of the saddle above the reactant minimum. The transition state has s − 1 oscillators, since one has become the reaction coordinate, and the same r. Its exponent is therefore p − 1, which I take to be positive. With its constant called C‡, (7) and (8) give for E ≥ E₀

k(E) = (C‡/(hC)) (1 − E₀/E)^(p−1).   (11)

The two factors Γ(p) have cancelled. For r = 0 the prefactor is the product of the s reactant frequencies divided by the product of the s − 1 transition-state frequencies.

9. A bracket for the quantized oscillators

The classical vibrational sum N_v can be tied to the count of harmonic quantum levels by a geometric argument. Let E_z = ½ Σ hν_i be the zero-point energy. A level with quantum numbers n_i lies at or below E if Σ n_i hν_i ≤ ε, where ε = E − E_z ≥ 0. Call the number of such levels N_q(E).

To each allowed set n I attach the unit cube n_i ≤ x_i < n_i + 1. The region x_i ≥ 0, Σ x_i hν_i ≤ ε has volume ε^s/(s! Π hν_i) = N_v(ε). This follows from (7), because one oscillator has N = E/(hν), so its phase volume is dx with x = H/(hν).

Lower bound: rounding each coordinate of a point in this region down gives an allowed set n. The cubes therefore cover the region, and N_v(ε) ≤ N_q.

Upper bound: every point of every attached cube satisfies Σ x_i hν_i < ε + Σ hν_i = ε + 2E_z. The cubes do not overlap, so N_q ≤ N_v(ε + 2E_z).

In terms of E this reads

N_v(E − E_z) ≤ N_q(E) ≤ N_v(E + E_z).   (12)

N_v(E) lies inside the same bracket. Both ends divided by N_v(E) are (1 ∓ E_z/E)^s, which tend to 1 as E/E_z → ∞ at fixed s. Hence N_q/N_v → 1 in that limit.

A small count tests (12). For two oscillators with quanta of 3 and 4 energy units and ε = 20 units, direct enumeration gives 24 levels. The bounds are 16.7 and 30.4.

10. Numerical illustration: a model of SF6 at 1 to 3 eV

The model is an octahedral molecule with sulfur at the centre and six fluorine atoms. Seven atoms have 21 coordinates. Removing three translations and three rotations leaves s = 15 oscillators, and r = 3. Therefore p = 15 + 3/2 = 33/2.

I assume these vibrational wavenumbers, grouped by degeneracy:

once: 800 cm⁻¹
twice: 650 cm⁻¹
three times each: 950, 600, 500 and 350 cm⁻¹

I also assume a bond length b = 1.6 Å. The fluorine mass is m_F = 19 amu. The octahedron has σ = 24 proper rotations. The numbers below belong to this model.

Four fluorine atoms lie at distance b from each fourfold axis, and the other atoms lie on it. So I = 4m_F b² for all three axes. This gives B/(hc) = 0.0866 cm⁻¹.

To keep the arithmetic dimensionless I use the geometric-mean quantum g = (Π hν_i)^(1/15), which is 72.7 meV. Then (7), for vibration alone and for vibration with rotation, becomes

N_v(E) = (E/g)^15/15!,
N(E) = (√π/24) (E/B)^(3/2) (E/g)^15/Γ(35/2).

The densities follow from (8): ρ_v = 15N_v/E and ρ = (33/2)N/E.

Vibration alone:
E = 1 eV: N_v = 9.06 × 10⁴, ρ_v = 1.36 × 10⁶ per eV
E = 2 eV: N_v = 2.97 × 10⁹, ρ_v = 2.23 × 10¹⁰ per eV
E = 3 eV: N_v = 1.30 × 10¹², ρ_v = 6.50 × 10¹² per eV

Vibration and rotation sharing the total energy:
E = 1 eV: N = 2.90 × 10⁹, ρ = 4.79 × 10¹⁰ per eV
E = 2 eV: N = 2.69 × 10¹⁴, ρ = 2.22 × 10¹⁵ per eV
E = 3 eV: N = 2.16 × 10¹⁷, ρ = 1.19 × 10¹⁸ per eV

From 1 to 3 eV the combined sum grows by 3^(33/2) = 7.46 × 10⁷. By (10), rotation holds on average (3/2)/(33/2) = 1/11 of the energy, which is 0.273 eV at 3 eV.

I check the combined sum at 2 eV through (9), integrating the vibrational sum against the rotational density numerically. The result is N = 2.69 × 10¹⁴, in agreement with the closed form. As a second check I transform ρ numerically at kT = 0.1 eV. This gives Q = 7.86 × 10⁶, and the product of the factors (2) and (5) gives 7.86 × 10⁶.

Finally, the bracket (12) shows how far the classical vibrational sum determines the quantized one in this model. The zero-point energy is E_z = 0.577 eV, below all three energies.

E = 1 eV: N_q lies between 0.229 and 8.37 × 10⁷
E = 3 eV: N_q lies between 5.30 × 10¹⁰ and 1.82 × 10¹³

The ratio of upper to lower bound falls from 3.66 × 10⁸ at 1 eV to 343 at 3 eV. The bracket thus constrains the quantized count more tightly, in relative terms, at the upper end of the energy range.